# Joint shear strain and the distance to the neutral point: two bars, two joints

## The statement and my conventions

A component at uniform temperature $T_c$ sits on a board at uniform temperature $T_s$, attached by solder joints of height $h$. The assembly is stress-free when both bodies are at $T_0$. With constant expansion coefficients $\alpha_c$ and $\alpha_s$, I define the free thermal strains and their mismatch as

$$
\varepsilon_c=\alpha_c(T_c-T_0),\qquad \varepsilon_s=\alpha_s(T_s-T_0),\qquad \Delta\varepsilon=\varepsilon_s-\varepsilon_c .
$$

The offset $\delta$ of a joint is the in-plane displacement of its foot on the board minus that of its top on the component. Its engineering shear strain is $\gamma=\delta/h$. The neutral point is the point of the plane at which the two bodies have the same displacement.

I want to show that, when both bodies are stiff compared with the joints, a joint at distance $L$ from the neutral point has

$$
|\gamma|=\frac{L}{h}\,\bigl|\alpha_s(T_s-T_0)-\alpha_c(T_c-T_0)\bigr| . \tag{1}
$$

I work from these premises:

- Strains are small, the two bodies are linearly elastic, and the assembly is in mechanical equilibrium at each instant.
- Frictionless guides keep both bodies flat. They take up the bending moments and exert no in-plane force, so the joints are the sole restraint on expansion.
- Each joint keeps its height and deforms in uniform simple shear. With shear modulus $G$ and cross-section $A$, it is a spring of stiffness $k=GA/h$.

## The smallest model

One joint is too few. No other in-plane force acts on the component, so the force in that joint vanishes, and its offset vanishes with it. Two joints can load each other, so I take two.

I put them at $x_1=0$ and $x_2=D$ and allow different stiffnesses $k_1$ and $k_2$, so that the position of the neutral point has to come out of the solution. Between the joints, the component and the board are uniform bars with axial stiffnesses $K_c$ and $K_s$. Each of these is Young's modulus times cross-section divided by $D$.

Let $u_1,u_2$ be the displacements of the component at the joints and $w_1,w_2$ those of the board, all positive along $x$. The offsets are $\delta_i=w_i-u_i$. A bar stores energy when its elongation differs from its free thermal elongation, so the elastic energy is

$$
U=\tfrac12K_c\,(u_2-u_1-\varepsilon_cD)^2+\tfrac12K_s\,(w_2-w_1-\varepsilon_sD)^2+\tfrac12k_1\delta_1^2+\tfrac12k_2\delta_2^2 . \tag{2}
$$

A common translation leaves $U$ unchanged. I remove it by setting $u_1=0$, which leaves three degrees of freedom.

## Solution in closed form

Making $U$ stationary against a translation of the board alone gives $k_1\delta_1+k_2\delta_2=0$. One force therefore describes the loading:

$$
F=k_2\delta_2=-k_1\delta_1 .
$$

Stationarity with respect to $u_2$ and $w_2$ gives the elongations of the bars,

$$
u_2-u_1=\varepsilon_cD+\frac{F}{K_c},\qquad w_2-w_1=\varepsilon_sD-\frac{F}{K_s}.
$$

Positive $F$ thus means tension in the component and compression in the board. I define the compliance of the bars and the compliance of the joints as

$$
C_B=\frac1{K_c}+\frac1{K_s},\qquad C_J=\frac1{k_1}+\frac1{k_2}.
$$

Subtracting the first elongation from the second gives the compatibility condition

$$
\delta_2-\delta_1=D\,\Delta\varepsilon-C_BF . \tag{3}
$$

The left side equals $C_JF$, so

$$
F=\frac{D\,\Delta\varepsilon}{C_J+C_B},\qquad \delta_1=-\frac{F}{k_1},\qquad \delta_2=\frac{F}{k_2}. \tag{4}
$$

The four springs act in series and share the free mismatch $D\,\Delta\varepsilon$ in proportion to their compliances.

Each bar has a uniform temperature and a uniform axial force, so its displacement is linear in $x$. The relative displacement then runs linearly from $\delta_1$ to $\delta_2$. For $\Delta\varepsilon\neq0$ these have opposite signs, and the relative displacement crosses zero at

$$
x_n=D\,\frac{1/k_1}{C_J}=\frac{k_1x_1+k_2x_2}{k_1+k_2}. \tag{5}
$$

The neutral point is the centroid of the joints weighted by their stiffnesses. The temperatures and the bar stiffnesses have dropped out of its position.

From (5), $x_1-x_n=-D/(k_1C_J)$ and $x_2-x_n=D/(k_2C_J)$. Inserting these in (4), I obtain one expression for both joints:

$$
\gamma_i=\frac{x_i-x_n}{h}\,\frac{\Delta\varepsilon}{1+\kappa},\qquad \kappa=\frac{C_B}{C_J}. \tag{6}
$$

## The stiff limit

With $L=|x_i-x_n|$, equation (6) is equation (1) divided by $1+\kappa$. The model gives "stiff" a definite meaning, $\kappa\to0$, and in that limit it reproduces (1). At finite $\kappa$, the value from (1) exceeds the strain of the model by the fraction $\kappa$.

When I let $K_c$ and $K_s$ grow at fixed $k_1$ and $k_2$, the force tends to the finite value $D\,\Delta\varepsilon/C_J$. The elastic elongations $F/K_c$ and $-F/K_s$ then tend to zero. Each bar expands as if it were free, and the joints take up the whole mismatch. A modulus $G$ common to both joints cancels from (5), so it does not appear in the limiting strain.

For two equal joints I can also drop the linear joint law, because (3) follows from force balance and the elasticity of the bars. Suppose the joints deform symmetrically, so that $\delta_1=-\delta_2$ and $L=D/2$, and suppose they yield or creep under any law that keeps $|F|\le F_{\max}$. Dividing (3) by $2h$ gives

$$
\left|\gamma_2-\frac{L}{h}\,\Delta\varepsilon\right|\le\frac{C_BF_{\max}}{2h}. \tag{7}
$$

As $C_B\to0$, equation (1) therefore gives the total shear strain of such joints, elastic and inelastic parts together.

## Numbers

I take a span $D$ of 20 mm and two equal joints of height 0.5 mm and cross-section 0.1 mm². The following are assumed parameters of the model, and the results belong to that model:

- joint shear modulus $G$: 10 GPa;
- bar stiffnesses $K_c$ and $K_s$: 100 N/µm and 20 N/µm;
- expansion coefficients $\alpha_c$ and $\alpha_s$: 6 × 10⁻⁶ K⁻¹ and 16 × 10⁻⁶ K⁻¹.

Each joint then has a stiffness of 2 N/µm and lies 10 mm from the neutral point. The ratio $\kappa$ is 0.060.

I set $T_0$ to 300 K and $T_c$ to 360 K. Case A is a reference with the board as hot as the component. In cases B and C the component is hotter than its board. Case D repeats B with $\alpha_c$ raised to equal $\alpha_s$. The table lists the signed strain of joint 2; joint 1 has the opposite sign.

| Case | $\alpha_c$ (K⁻¹) | $T_s$ (K) | $\Delta\varepsilon$ | $\gamma_2$, stiff limit (%) | $\gamma_2$ from (6) (%) |
|---|---|---|---|---|---|
| A | 6 × 10⁻⁶ | 360 | 6.0 × 10⁻⁴ | 1.200 | 1.132 |
| B | 6 × 10⁻⁶ | 340 | 2.8 × 10⁻⁴ | 0.560 | 0.528 |
| C | 6 × 10⁻⁶ | 320 | −4.0 × 10⁻⁵ | -0.080 | -0.075 |
| D | 16 × 10⁻⁶ | 340 | −3.2 × 10⁻⁴ | -0.640 | -0.604 |

To read the table I split the mismatch into two terms,

$$
\Delta\varepsilon=(\alpha_s-\alpha_c)(T_s-T_0)-\alpha_c(T_c-T_s). \tag{8}
$$

The first comes from the difference in coefficients and the second from the difference in temperature. For $\alpha_s>\alpha_c>0$ and $T_c>T_s>T_0$ they oppose each other. They cancel when

$$
T_s-T_0=\frac{\alpha_c}{\alpha_s}\,(T_c-T_0),
$$

which here means a board at 322.5 K. Cases B and C lie on opposite sides of that temperature, so their strains have opposite signs. In case D the first term is absent and the second remains. At these temperatures the matched component strains its joints more than the mismatched component of case B does.

In case B the elastic joint force is 5.28 N. If the joints instead yield at an assumed $F_{\max}$ of 3 N, inequality (7) places the strain within 0.018 percentage points of the stiff-limit value of 0.560 %.

Returning to elastic joints in case B, I triple the cross-section of joint 1. The neutral point moves to $x_n=D/4$, or 5 mm, and $\kappa$ becomes 0.090. Equation (6) gives strain magnitudes of 0.257 % in joint 1 and 0.771 % in joint 2. Stiffening one joint has raised the strain in the other by moving the neutral point away from it.

## Comparison with the general statement

Now I take any number of joints, at least two, at distinct positions $\mathbf r_i$ in the plane. They have a common height $h$ and stiffnesses $k_i$ that are the same in all in-plane directions. Both bodies are stiff and expand isotropically, so each undergoes its free dilation plus a small rigid motion. With a relative translation $\mathbf t$ and a relative rotation $\omega$ about the normal $\hat{\mathbf z}$, the offsets are

$$
\boldsymbol\delta_i=\Delta\varepsilon\,\mathbf r_i+\mathbf t+\omega\,\hat{\mathbf z}\times\mathbf r_i .
$$

I choose the origin so that $\sum_ik_i\mathbf r_i=0$. In the joint energy, the cross terms containing $\mathbf t$ vanish by this choice. The cross term between dilation and rotation vanishes because $\mathbf r_i$ is perpendicular to $\hat{\mathbf z}\times\mathbf r_i$. What remains is

$$
\tfrac12\sum_ik_i|\boldsymbol\delta_i|^2=\tfrac12(\Delta\varepsilon^2+\omega^2)\sum_ik_i|\mathbf r_i|^2+\tfrac12|\mathbf t|^2\sum_ik_i .
$$

The minimum lies at $\mathbf t=0$ and $\omega=0$, so $\boldsymbol\delta_i=\Delta\varepsilon\,\mathbf r_i$. The weighted centroid is the neutral point, the offsets are radial, and $L=|\mathbf r_i|$ gives (1). Its range of validity is the set of premises used: flat, stiff bodies, each at uniform temperature and expanding isotropically, joined by linear shear springs at small strain.

The two-joint model thus has the same neutral point and the same limiting strain as the general array. To see whether its factor $1/(1+\kappa)$ carries over as well, I go back to the bars with equal joints at $\pm L$ from the centre and add two more such joints at $\pm L/2$.

A segment of length $L/2$ has the combined bar compliance $C_B/4$. I define $\lambda=kC_B/4=\kappa/2$, where $\kappa$ is the value for two equal joints. The outer segment carries the force $k\delta_{\rm out}$, and the inner one carries $k(\delta_{\rm in}+\delta_{\rm out})$. Compatibility on each segment reads

$$
\delta_{\rm in}=\tfrac12L\,\Delta\varepsilon-\lambda(\delta_{\rm in}+\delta_{\rm out}),\qquad
\delta_{\rm out}-\delta_{\rm in}=\tfrac12L\,\Delta\varepsilon-\lambda\,\delta_{\rm out},
$$

with the solution

$$
\delta_{\rm in}=\frac{L\,\Delta\varepsilon}{2}\,\frac{1}{1+3\lambda+\lambda^2},\qquad
\delta_{\rm out}=L\,\Delta\varepsilon\,\frac{1+\lambda/2}{1+3\lambda+\lambda^2}.
$$

With my numbers, the inner and outer joints reach the fractions 0.917 and 0.930 of the strains given by (1), against 0.943 for two joints alone. The single reduction factor therefore does not carry over: with four joints and compliant bars, the strain is no longer proportional to distance. Both fractions tend to 1 as $\lambda\to0$, which restores (1).

## The strain range in a power cycle

Finally I drive the stiff model with two equal joints through a power cycle. The component has zero heat capacity and passes its power $p(t)$ to the board through a thermal resistance $R_c$. The board loses heat to surroundings at $T_0$ through a resistance $R_s$. Its heat capacity times $R_s$ is the time constant $\tau$. With $\theta=T_s-T_0$,

$$
\tau\,\frac{d\theta}{dt}=pR_s-\theta,\qquad T_c-T_s=pR_c .
$$

The power equals $P$ for a time $t_p$ and zero for the next $t_p$. I write $q=e^{-t_p/\tau}$. In the periodic state, cooling gives $\theta_{\min}=q\,\theta_{\max}$, and heating gives $\theta_{\max}=PR_s+q\,(\theta_{\min}-PR_s)$. Hence

$$
\theta_{\max}=\frac{PR_s}{1+q},\qquad \theta_{\max}-\theta_{\min}=PR_s\tanh\frac{t_p}{2\tau}.
$$

Equation (8) becomes $\Delta\varepsilon=(\alpha_s-\alpha_c)\,\theta-\alpha_c\,pR_c$. For $\alpha_s\ge\alpha_c>0$, the mismatch takes its lowest value just after switch-on, when the component has heated and the board is still at $\theta_{\min}$. It takes its highest value just after switch-off, when the temperature difference has collapsed and the board is still at $\theta_{\max}$. The range of the signed strain is therefore

$$
\Delta\gamma=\frac{L}{h}\,P\left[(\alpha_s-\alpha_c)\,R_s\tanh\frac{t_p}{2\tau}+\alpha_cR_c\right]. \tag{9}
$$

The two contributions that subtract in the steady state add in the range. A design whose steady strain vanishes still has a nonzero strain range.

I take a power $P$ of 2 W and a time $t_p$ of 300 s. The assumed thermal parameters are 10 K/W for $R_c$, 20 K/W for $R_s$ and 100 s for $\tau$. Sustained power then gives the temperatures of case B, with a steady strain of 0.560 %. In the cycle the strain swings between -0.202 % and 0.762 %, a range of 0.964 %.

For the matched component of case D, equation (9) gives a range of 0.640 %. The matched component thus has the larger steady strain but the smaller cyclic range. Since (9) is linear in $\alpha_c$, raising $\alpha_c$ toward $\alpha_s$ reduces the range precisely when $R_c<R_s\tanh(t_p/2\tau)$, and my parameters satisfy this inequality.